# Choosing the length of an electroabsorption modulator for largest power difference

An electroabsorption modulator is a short waveguide whose absorption rises when a voltage is applied. Light of power \(P_0\) enters at \(z=0\) and leaves at \(z=L\). In the on state, with the low voltage, the absorption coefficient is \(a>0\), called the background. In the off state it is \(a+d\), where \(d>0\) is the field-induced change.

Both coefficients refer to power, not amplitude, and belong to the guided mode: they include the partial overlap of the mode with the absorbing material, and any scattering loss. They are taken as uniform along the guide and independent of the optical power. The input power and the two voltages stay fixed while \(L\) is varied, and reflections at the ends are neglected until part (g).

## (a) The transmitted difference

**Question.** Find the difference \(D(L)\) between the powers transmitted in the on and off states. Why can neither a very short nor a very long device be the best?

**Solution.** A slice of thickness \(dz\) removes the fraction \(\alpha\,dz\) of the power reaching it, so

\[
\frac{dP}{dz}=-\alpha P .
\]

Dividing by \(P\) and integrating from \(0\) to \(L\) gives \(\ln[P(L)/P_0]=-\alpha L\), or \(P(L)=P_0e^{-\alpha L}\). With \(\alpha=a\) and \(\alpha=a+d\) in turn,

\[
D(L)=P_0\left[e^{-aL}-e^{-(a+d)L}\right]=P_0e^{-aL}\left(1-e^{-dL}\right).
\]

The last form separates two effects. The factor \(1-e^{-dL}\) is the part of the on-state light that switching removes; it grows with length. The factor \(e^{-aL}\) is the light that survives the background; it falls with length. At \(L=0\) nothing is switched and \(D=0\). For very large \(L\) both states are dark and \(D\to0\). In between, \(D>0\), so a largest value exists at some finite, nonzero length.

If coupling into and out of the guide multiplies both powers by the same length-independent factor, \(D\) is multiplied by it too, and the best length does not move.

## (b) The best length

**Question.** Find the length that maximises \(D\), and show that there is no other maximum.

**Solution.** Differentiate, then take out the common factor \(e^{-aL}\):

\[
\begin{aligned}
\frac{dD}{dL}&=P_0\left[-a\,e^{-aL}+(a+d)e^{-(a+d)L}\right]\\
&=P_0e^{-aL}\left[(a+d)e^{-dL}-a\right].
\end{aligned}
\]

The factor in front is positive, so the bracket fixes the sign. At \(L=0\) the bracket equals \(d>0\). As \(L\) grows it falls strictly, because \(e^{-dL}\) does, and it tends to \(-a<0\). It therefore crosses zero once, from plus to minus: \(D\) rises up to that point and falls beyond it. The crossing is the only stationary point and the global maximum. There

\[
(a+d)e^{-dL}=a
\quad\Longrightarrow\quad
e^{dL}=\frac{a+d}{a}=1+\frac da ,
\]

and taking the logarithm gives

\[
\boxed{L_*=\frac{1}{d}\ln\!\left(1+\frac da\right)} .
\]

The condition \(aP_{\rm on}=(a+d)P_{\rm off}\) has a direct reading. An extra slice \(dL\) at the exit would remove \(aP_{\rm on}\,dL\) from the on state and \((a+d)P_{\rm off}\,dL\) from the off state. At the best length the two losses are equal. In a shorter device the extra slice costs the off state more, which helps; in a longer one it costs the on state more.

## (c) Performance at the best length

**Question.** Express the transmissions, the difference, the insertion loss and the extinction ratio at \(L_*\) through \(r=d/a\).

**Solution.** Since \(aL_*=\ln(1+r)/r\), the on-state transmission is

\[
T_{\rm on}=e^{-aL_*}=(1+r)^{-1/r}.
\]

The ratio of the transmissions is \(T_{\rm on}/T_{\rm off}=e^{dL_*}=1+r\). Hence

\[
\frac{D_*}{P_0}=T_{\rm on}-\frac{T_{\rm on}}{1+r}
=\frac{r}{1+r}(1+r)^{-1/r}.
\]

In decibels, the extinction ratio and the on-state insertion loss are

\[
\begin{aligned}
\mathrm{ER}&=10\log_{10}(1+r),\\
\mathrm{IL}&=-10\log_{10}T_{\rm on}=\frac{10}{r}\log_{10}(1+r)=\frac{\mathrm{ER}}r .
\end{aligned}
\]

All these quantities depend on \(r\) alone. Multiplying both coefficients by a common factor greater than one shortens the best device but leaves its transmissions unchanged.

A larger \(r\) always improves the best difference within this model. To see this, take the logarithm,

\[
\ln\frac{D_*}{P_0}=\ln r-\ln(1+r)-\frac{\ln(1+r)}r ,
\]

and differentiate:

\[
\begin{aligned}
\frac{d}{dr}\ln\frac{D_*}{P_0}
&=\frac1r-\frac1{1+r}-\frac1{r(1+r)}+\frac{\ln(1+r)}{r^2}\\
&=\frac{\ln(1+r)}{r^2}>0 ,
\end{aligned}
\]

because \(1/r-1/(1+r)=1/[r(1+r)]\) cancels the third term.

The extinction ratio itself has no best length: at general \(L\) it is \(10\,dL/\ln10\) decibels and grows without limit. Maximising \(D\) suits a receiver whose noise does not depend on the received power, with \(P_0\) fixed. A system that demands a minimum extinction ratio may need a longer device.

## (d) Limits and neighbouring cases

**Question.** Between which lengths must \(L_*\) lie? What happens for weak and strong modulation, for no background, and when the field reduces the absorption?

**Solution.** Write the logarithm as an integral:

\[
aL_*=\frac{\ln(1+r)}r=\frac1r\int_0^r\frac{dx}{1+x}.
\]

This is the average of \(1/(1+x)\) over \(0<x<r\), which lies between the end values \(1/(1+r)\) and \(1\). Dividing by \(a\),

\[
\frac1{a+d}<L_*<\frac1a .
\]

The best length lies between the decay lengths of the two states.

For weak modulation, \(r\ll1\), the expansion \(\ln(1+r)=r-r^2/2+\cdots\) gives \(aL_*=1-r/2+\cdots\). The best length tends to \(1/a\), where \(T_{\rm on}\to1/e\), and \(D_*/P_0\to r/e\). A weak effect calls for a device one background decay length long, with an insertion loss near \(10/\ln10\approx4.3\) dB.

For strong modulation, \(r\gg1\), \(aL_*=\ln(1+r)/r\to0\), so the on state becomes nearly transparent. Meanwhile \(dL_*=\ln(1+r)\) grows, so the off state becomes dark, and \(D_*\to P_0\).

With no background, \(a=0\), the difference is \(P_0(1-e^{-dL})\). It rises at every length, and no finite optimum exists.

If the field reduces the absorption but leaves some, \(-a<d<0\), the field-on state is the brighter one. Its absorption \(a-|d|\) now acts as the background, and the change is \(|d|\). The result of part (b) becomes

\[
\begin{aligned}
L_*&=\frac1{|d|}\ln\!\left(1+\frac{|d|}{a-|d|}\right)
=\frac1{|d|}\ln\frac{a}{a-|d|}\\
&=-\frac1{|d|}\ln\!\left(1-\frac{|d|}a\right)=\frac1d\ln\!\left(1+\frac da\right),
\end{aligned}
\]

so the same formula maximises \(|D|\).

## (e) Tolerance on the length

**Question.** What fraction of the best difference is lost if the length is wrong by a small amount \(\delta\)?

**Solution.** The first derivative vanishes at \(L_*\), so the loss starts with the second:

\[
D''(L_*)=P_0\left[a^2T_{\rm on}-(a+d)^2T_{\rm off}\right].
\]

Substitute \((a+d)T_{\rm off}=aT_{\rm on}\):

\[
D''(L_*)=P_0aT_{\rm on}\left[a-(a+d)\right]=-P_0\,a\,d\,T_{\rm on}.
\]

From part (c), \(D_*=P_0T_{\rm on}\,d/(a+d)\). Thus \(D''/D_*=-a(a+d)\), and the fractional loss is

\[
1-\frac{D(L_*+\delta)}{D_*}\simeq\frac{a(a+d)}2\,\delta^2 .
\]

The next term follows in the same way:

\[
\begin{aligned}
D'''(L_*)&=P_0\left[-a^3T_{\rm on}+(a+d)^3T_{\rm off}\right]\\
&=P_0aT_{\rm on}\left[(a+d)^2-a^2\right]=P_0aT_{\rm on}\,d(2a+d).
\end{aligned}
\]

It changes the fractional loss by \(-a(a+d)(2a+d)\delta^3/6\). A device slightly too long therefore loses less than one too short by the same amount.

## (f) A worked example

**Question.** Take \(a=250\) /cm and \(d=300\) /cm, rough values for a germanium-rich GeSi waveguide near 1550 nm. Find the best length and its performance, and compare half and double that length.

**Solution.** Here \(r=300/250=1.2\), so

\[
L_*=\frac{\ln2.2}{300\ \text{/cm}}=\frac{0.7885}{300}\ \text{cm}=26.3\ \mu\text{m}.
\]

This lies between \(1/(a+d)=18.2\ \mu\)m and \(1/a=40.0\ \mu\)m, as it must. The transmissions are

\[
T_{\rm on}=2.2^{-1/1.2}=0.518,\qquad
T_{\rm off}=\frac{0.518}{2.2}=0.236,
\]

and their difference is \(D_*/P_0=0.283\). The extinction ratio is \(10\log_{10}2.2=3.42\) dB, and the insertion loss is \(3.42/1.2=2.85\) dB.

At half the length the difference drops to 0.235, because too little light is switched. At double the length it drops to 0.213, because too little survives, although the extinction ratio has doubled to 6.85 dB. The price is an insertion loss of 5.71 dB. The coefficients are the same in all three cases.

For a device 10 % too long, \(\delta=2.63\ \mu\)m and the quadratic rule gives a loss of 0.475 % of the best difference. The cubic term lowers this by the fraction \((2a+d)\delta/3\approx0.07\), which accounts for the directly computed 0.443 %. Length is thus not a critical dimension here.

## (g) What the model leaves out

**Question.** How far do temperature, end reflections and the photocarriers disturb this example? Is the assumed field safe?

**Solution.** Take a junction 600 nm wide and 400 nm high, with 3.0 V across it in the off state and 0.5 V in the on state. The fields are 0.050 and 0.0083 MV/cm. The material values below are rough.

**Temperature.** The photon energy, 0.800 eV, is assumed to lie \(\Delta=0.020\) eV below the direct gap. A field allows absorption there because the wavefunctions reach into the gap: the Franz–Keldysh effect. Ignoring the attraction between electron and hole, their relative motion along the field \(F\) obeys

\[
-\frac{\hbar^2}{2\mu}\phi''+qFz\,\phi=E\phi ,
\]

where \(\mu\) is the reduced mass and \(E\) is measured from the gap. Choose a length \(\ell\) for which \(\hbar^2/(2\mu\ell^2)=qF\ell\equiv\Theta\). Then

\[
\Theta=\left(\frac{q^2F^2\hbar^2}{2\mu}\right)^{1/3},\qquad
\phi=C\,\mathrm{Ai}\!\left(\frac z\ell-\frac E\Theta\right).
\]

Normalisation per unit energy requires \(C^2=1/(\ell\Theta)\), and \(\ell\propto\Theta^{-1/2}\) makes \(C^2\propto\Theta^{-1/2}\). Absorption is proportional to \(|\phi(0)|^2\), where electron and hole coincide. If the transverse motion takes energy \(E_t\), then \(E=-\Delta-E_t\). The transverse density of states is constant in two dimensions, so the absorption strength is

\[
\begin{aligned}
S&\propto\Theta^{-1/2}\int_0^\infty\mathrm{Ai}^2\!\left(\frac{\Delta+E_t}\Theta\right)dE_t\\
&=\Theta^{1/2}\int_{\Delta/\Theta}^{\infty}\mathrm{Ai}^2(t)\,dt .
\end{aligned}
\]

For \(\mu=0.035\,m_0\), a heavy-hole value, \(\Theta=0.030\) eV in the off state. The on-state field gives only 0.68 % of the off-state strength.

Let the gap shrink by 0.0004 eV per kelvin. Scale \(d\) with the change of \(S\) between the two fields. Treat the whole background as an exponential band tail of energy 0.020 eV, which is an assumption. Heating by 20 K shifts the gap by 0.008 eV, so \(a\) grows by the factor \(e^{0.4}\) to 373 /cm, while \(d\) grows by the factor 1.75 to 524 /cm. The best length falls to 16.75 \(\mu\)m. This scaling of \(a\) leaves out the on-state Franz–Keldysh absorption, which in the same model grows from about 2 to about 30 /cm. Cooling by 20 K gives 168 and 157 /cm, and a best length of 42.1 \(\mu\)m.

The original device does not suffer equally in the two cases. When hot its difference is 0.281, almost unchanged, though this is 10.3 % below what a re-optimised hot device would give. When cold it falls to 0.217, which is 8.9 % below the cold optimum but 23 % below the design value. The near constancy when hot is a cancellation between the growth of \(a\) and of \(d\), and rests on the assumed band tail: with the background held fixed, the original device would give 0.388 when hot and 0.175 when cold. With a light-hole mass, \(0.021\,m_0\), the hot growth factor of \(d\) is 1.53 instead of 1.75. These estimates omit excitonic effects and the mixing of valence bands.

**End reflections.** For refractive indices 4.2 inside and 3.5 outside, each end reflects \(R=(0.7/7.7)^2=0.83\,\%\) of the power. Let \(T\) be the single-pass transmission. Each round trip multiplies the amplitude by \(RTe^{i\varphi}\), and the geometric sum gives

\[
T_R=\frac{(1-R)^2T}{|1-RTe^{i\varphi}|^2}.
\]

Letting the phases of the two states vary independently changes the difference by between \(-3.5\,\%\) and \(+0.2\,\%\) of its reflection-free value at the same length. These figures do not give the shift of the best length.

**Photocarriers.** Let pairs be generated uniformly across the junction width \(w\) at rate \(g\) per volume, with electrons and holes drifting apart at equal speed \(v\). Their densities are \(gx/v\) and \(g(w-x)/v\). Integrating the net charge gives the change of field

\[
\delta F(x)=\frac{qg}{\epsilon v}\int_0^x(w-2x')\,dx'=\frac{qg}{\epsilon v}(wx-x^2),
\]

up to a constant set by the fixed voltage. Here \(\delta F\) counts as positive towards increasing \(x\), the way the electrons drift, while the applied field points the other way. The carriers therefore weaken the field in the middle of the junction and strengthen it near the edges. The full spread of \(\delta F\) is \(qgw^2/(4\epsilon v)\). If all absorption makes pairs, the rate at the input end is \(g=P_0(a+d)/(E_{\rm ph}wh)\), with \(E_{\rm ph}\) the photon energy and \(h\) the junction height. For 0.10 mW input, \(v=6\times10^6\) cm/s and relative permittivity 16, the spread at the input end is 6.1 % of the off-state field. Averaged uniformly across the junction, the absorption nevertheless changes by less than 0.01 %: the fixed voltage keeps the mean field constant, so the first-order changes cancel. For the modal coefficient they do not cancel fully, because the guided mode is strongest in the middle, where the field is weakened. Take a mode whose intensity follows \(\cos^2\) across the junction and vanishes at its edges, and keep the background unchanged. With the uniform generation assumed above, the modal absorption at the input end falls by about 0.9 %. Such a mode also generates its pairs mainly in the middle; with generation following the mode, the spread rises to 8.5 % and the fall to about 1.4 %. A mode that spreads beyond the junction gives a smaller fall. The spread is proportional to optical power, so this small effect cannot be assumed at much higher power.

Each absorbed photon also leaves heat: its own energy, plus the energy that the external source supplies to its carriers. Part of the 3.0 V across the junction is built in and not supplied by the source, so using the full 3.0 V gives an upper estimate. With all absorption producing carriers and an assumed thermal resistance of 1 K/mW, the temperature rise in a steady off state is then at most about

\[
0.10\,(1-0.236)\left(1+\frac{3.0}{0.800}\right)\times1\ \text{K}=0.36\ \text{K},
\]

small beside the 20 K changes above. The rise is proportional to the thermal resistance, however. For a small guide on thick oxide this can be several times larger, or even more than ten times, and the heating then amounts to some kelvins.

**Field limits.** The off-state field is half of 0.10 MV/cm, a rough breakdown field for thick, lightly doped germanium. A thin junction with a uniform field can withstand more, so the comparison is a cautious one. For direct tunnelling, use a symmetric two-band model with decay constant \(\kappa=\sqrt{\mu E_g(1-u^2)}/\hbar\), where \(u\) runs from \(-1\) to \(1\) across the gap \(E_g\) and \(dz=E_g\,du/(2qF)\). The probability is of order \(e^{-\Gamma}\), with

\[
\Gamma=2\int\kappa\,dz=\frac{\sqrt\mu\,E_g^{3/2}}{\hbar qF}\int_{-1}^{1}\!\sqrt{1-u^2}\,du=\frac{\pi\sqrt\mu\,E_g^{3/2}}{2\hbar qF}\approx158 .
\]

This value uses the heavy-hole reduced mass. The light-hole value, \(0.021\,m_0\), favours tunnelling more and gives \(\Gamma\approx122\). Direct tunnelling is negligible in both cases. Leakage through defects or across the smaller indirect gap is not covered by this estimate.

**Beside real devices.** GeSi modulators of this kind are typically some tens of micrometres long, with an insertion loss and an extinction ratio of a few decibels. The example lies in that range, towards the short end. Among the effects sized here, the assumption that matters most is that of fixed coefficients. With the band-tail background and heavy-hole mass assumed above, a 20 K change moves the best length from 26 \(\mu\)m to about 17 or 42 \(\mu\)m. If the background did not follow the gap, the shift would be smaller, to about 22 or 31 \(\mu\)m. The coefficients should therefore be those at the operating temperature, wavelength and voltage swing. If these vary in use, one length must serve the whole range, and the formula gives the optimum at each condition separately. The main values are in the numerical output below.

## Calculated quantities

```
background absorption: 250 /cm
field-induced change: 300 /cm
ratio change/background: 1.200
optimum length: 26.28 um
lower bound 1/(a+d): 18.18 um
upper bound 1/a: 40.00 um
on transmission: 0.5184
off transmission: 0.2356
largest difference/input: 0.2828
insertion loss: 2.85 dB
extinction ratio: 3.42 dB
half length: 13.14 um
  difference/input: 0.2346
  insertion loss: 1.43 dB
  extinction ratio: 1.71 dB
double length: 52.56 um
  difference/input: 0.2132
  insertion loss: 5.71 dB
  extinction ratio: 6.85 dB
loss for length +10%, direct: 0.443 %
loss for length +10%, quadratic rule: 0.475 %
wavelength: 1550 nm
photon energy: 0.7999 eV
detuning below direct gap: 0.020 eV
junction width: 600 nm; height: 400 nm
junction voltage off: 3.0 V; on: 0.5 V
field off: 0.0500 MV/cm; on: 0.0083 MV/cm
electro-optic energy off: 0.0301 eV; xi: 0.665
on/off Franz-Keldysh strength: 0.68 %
gap slope: -0.0004 eV/K; tail energy: 0.020 eV
temperature change: -20 K
  background: 168 /cm; change: 157 /cm
  new optimum length: 42.14 um
  difference/input at original length: 0.2171
  penalty against new optimum: 8.9 %
temperature change: +20 K
  background: 373 /cm; change: 524 /cm
  new optimum length: 16.75 um
  difference/input at original length: 0.2805
  penalty against new optimum: 10.3 %
hot change factor, heavy hole: 1.746; light hole: 1.532
reduced mass, heavy: 0.035 m0; light: 0.021 m0
indices: 4.2, 3.5; end reflection: 0.83 %
reflection effect on difference: -3.50 to 0.23 %
input power: 0.10 mW; carrier speed: 6.0e+06 cm/s
relative permittivity: 16
space-charge field spread/off field: 6.07 %
space-charge effect on absorption: -0.008 %
thermal resistance: 1.0 K/mW; self-heating: 0.363 K
rough breakdown field: 0.10 MV/cm; field ratio: 0.50
direct tunnelling exponent: 158.1
```
